# Why Bare Coulomb Scattering Ties Nuclear Stopping to the Free Path: a program that tests the result

```python
"""
Nuclear stopping in a Monte Carlo code with one collision per free path L.
Result under test, for the bare Coulomb potential:
    loss per length = N*K*ln(1 + 4*P^2/b^2),   K = pi*Tmax*b^2/4,
    with P fixed by pi*P^2*L*N = 1.
N: atomic density, P: largest impact parameter, b: head-on closest approach,
Tmax: largest energy transfer.  A screened (ZBL) potential has a plateau in L.
Units: eV, nm, atomic mass units for masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import k1

Z1, M1 = 15, 30.974          # phosphorus ion
Z2, M2 = 14, 28.085          # silicon atom
N = 50.0                     # atoms per nm^3, round value
E0 = 50e3                    # ion energy, eV
E_DISPLACE = 15.0            # rough displacement energy, eV

a0 = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
ZZK = Z1 * Z2 * sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # eV nm
a = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)                   # ZBL length

# potential = ZZK/r * sum(c*exp(-kappa*r)), stored as (c, kappa)
BARE = (np.array([1.0]), np.array([0.0]))
ZBL = (np.array([0.1818, 0.5099, 0.2802, 0.02817]),
       np.array([3.2, 0.9423, 0.4029, 0.2016]) / a)


def head_on(E):
    return ZZK * (M1 + M2) / (E * M2)


def max_transfer(E):
    return 4 * M1 * M2 / (M1 + M2)**2 * E


def screening(r, pot):
    return sum(c * np.exp(-k * r) for c, k in zip(*pot))


node, weight = np.polynomial.legendre.leggauss(200)
phi = np.pi / 4 * (node + 1)
w_phi = np.pi / 4 * weight


def transfer(p, E, pot):
    """Energy transfer from the classical scattering integral."""
    p = np.atleast_1d(np.asarray(p, float))
    b = head_on(E)
    low = p.copy()
    high = 1.001 * (b / 2 + np.sqrt(b**2 / 4 + p**2))
    for _ in range(65):                     # bisection for closest approach
        mid = (low + high) / 2
        inside = mid**2 - p**2 - b * mid * screening(mid, pot) < 0
        low = np.where(inside, mid, low)
        high = np.where(inside, high, mid)
    r0 = high[:, None]
    r = r0 / np.sin(phi)
    radial = ((p[:, None] / r0 * np.cos(phi))**2
              + b * (screening(r0, pot) / r0 - screening(r, pot) / r))
    integral = (np.cos(phi) / np.sqrt(radial)) @ w_phi
    theta = np.pi - 2 * p / high * integral
    return max_transfer(E) * np.sin(theta / 2)**2


x_p, w_p = np.polynomial.legendre.leggauss(160)


def cross_section(p_low, p_high, E, pot):
    """Integral of T*2*pi*p dp by quadrature, eV nm^2."""
    half_b = head_on(E) / 2
    y1, y2 = np.arcsinh(p_low / half_b), np.arcsinh(p_high / half_b)
    y = y1 + (y2 - y1) * (x_p + 1) / 2
    p = half_b * np.sinh(y)
    f = 2 * np.pi * p * transfer(p, E, pot) * half_b * np.cosh(y)
    return (y2 - y1) / 2 * np.sum(w_p * f)


def log_prefactor(E):
    return np.pi * max_transfer(E) * head_on(E)**2 / 4


def log_law(P, E):
    return log_prefactor(E) * np.log1p(4 * P**2 / head_on(E)**2)


def disc_radius(L):
    return 1 / np.sqrt(np.pi * N * L)


def newton_transfer(p, E, pot, distance):
    """Recoil energy from Newton's equations for both bodies."""
    c, k = pot
    v = np.sqrt(2 * E / M1)

    def motion(t, s):
        d = s[0:2] - s[2:4]
        r = np.hypot(d[0], d[1])
        force = ZZK * np.sum(c * np.exp(-k * r) * (1 / r**2 + k / r)) * d / r
        return np.concatenate([s[4:8], force / M1, -force / M2])

    start = [-distance, p, 0, 0, v, 0, 0, 0]
    end = solve_ivp(motion, (0, 2 * distance / v), start, method="DOP853",
                    rtol=1e-10, atol=1e-12).y[:, -1]
    return M2 * (end[6]**2 + end[7]**2) / 2


b, Tmax, K = head_on(E0), max_transfer(E0), log_prefactor(E0)
L0 = N**(-1 / 3)
P0 = disc_radius(L0)


def rutherford(p):
    return Tmax / (1 + 4 * p**2 / b**2)


# Energy transfer against two-body motion; the bare run starts at a finite
# distance of 100 nm, which costs a relative error of order b/distance.
print("P -> Si, E = %.0f keV, N = %.0f /nm^3" % (E0 / 1e3, N))
print("masses %.3f and %.3f u" % (M1, M2))
print("Z1*Z2*k = %.2f eV nm" % ZZK)
print("closest head-on approach b = %.5f nm" % b)
print("ZBL screening length a = %.5f nm" % a)
print("Tmax = %.2f keV, K = %.3f eV nm^2" % (Tmax / 1e3, K))
print("N*K = %.1f eV/nm, N*K*ln10 = %.1f eV/nm"
      % (N * K, N * K * np.log(10)))
print("transfer at p: Newton bare, formula, Newton ZBL, integral (eV)")
for p in (0.01, 0.05):
    nb = newton_transfer(p, E0, BARE, 100.0)
    nz = newton_transfer(p, E0, ZBL, 2.0)
    tz = transfer(p, E0, ZBL)[0]
    assert abs(nb / rutherford(p) - 1) < 2e-3
    assert abs(nz / tz - 1) < 1e-4
    print("  %.2f nm: %.1f %.1f %.2f %.2f" % (p, nb, rutherford(p), nz, tz))

# Equivalent form of the prefactor
assert abs(K / (np.pi * ZZK**2 * M1 / (M2 * E0)) - 1) < 1e-12

# Dependence on the free path
full = cross_section(0, 80 * a, E0, ZBL)
print("L0 = N^(-1/3) = %.4f nm" % L0)
print("L/L0, L nm, P nm, bare eV/nm, ZBL eV/nm")
bare, zbl = {}, {}
for f in (0.01, 0.1, 1, 10, 100):
    P = disc_radius(f * L0)
    bare[f] = N * cross_section(0, P, E0, BARE)
    zbl[f] = N * cross_section(0, P, E0, ZBL)
    assert abs(bare[f] / (N * log_law(P, E0)) - 1) < 1e-6
    print("  %g  %.4f  %.4f  %.1f  %.1f" % (f, f * L0, P, bare[f], zbl[f]))
rise = bare[0.01] - bare[0.1]
assert abs(rise / (N * K * np.log(10)) - 1) < 1e-3
assert abs(zbl[0.01] / zbl[1] - 1) < 1e-3
assert zbl[100] < 0.9 * zbl[1]
print("bare rise, 0.1 L0 to 0.01 L0: %.1f eV/nm" % rise)
print("bare/ZBL at L0: %.2f" % (bare[1] / zbl[1]))
L_long = 1e5
long_loss = N * cross_section(0, disc_radius(L_long), E0, BARE)
assert abs(long_loss * L_long / Tmax - 1) < 2e-3

# Random collisions, one per free path
rng = np.random.default_rng(7)
n_hits = 4_000_000
y_grid = np.linspace(0, np.arcsinh(2 * disc_radius(0.1 * L0) / b), 2500)
p_grid = b / 2 * np.sinh(y_grid)
table = {"bare": transfer(p_grid, E0, BARE), "ZBL": transfer(p_grid, E0, ZBL)}
print("Monte Carlo, %d collisions: L/L0, loss +- error (eV/nm)" % n_hits)
for f in (0.1, 1, 10, 100):
    L = f * L0
    p = disc_radius(L) * np.sqrt(rng.random(n_hits))
    y = np.arcsinh(2 * p / b)
    words = []
    for name, expected in (("bare", bare[f]), ("ZBL", zbl[f])):
        T = np.interp(y, y_grid, table[name])
        mean, error = T.mean() / L, T.std() / np.sqrt(n_hits) / L
        assert error < 0.06 * expected
        assert abs(mean - expected) < 5 * error + 1e-4 * expected
        words.append("%s %.1f +- %.1f" % (name, mean, error))
    print("  %g  %s" % (f, ", ".join(words)))

# Nearly equal bare contribution of each decade of impact parameter well above b
print("loss per decade of p (eV/nm); 2*N*K*ln10 = %.1f"
      % (2 * N * K * np.log(10)))
for p1 in (0.01, 0.1, 1.0):
    ring = N * cross_section(p1, 10 * p1, E0, BARE)
    text = "  %g-%g nm: bare %.1f" % (p1, 10 * p1, ring)
    if p1 < 1:
        text += ", ZBL %.3g" % (N * cross_section(p1, 10 * p1, E0, ZBL))
    if p1 >= 0.1:
        assert abs(ring / (2 * N * K * np.log(10)) - 1) < 5e-3
    print(text)

# Far collisions: straight-line impulse against the scattering integral
v2 = 2 * E0 / M1
impulse_sum = np.sum(ZBL[0] * ZBL[1] * k1(ZBL[1] * P0))
T_impulse = 2 * ZZK**2 / (M2 * v2) * impulse_sum**2
T_edge = transfer(P0, E0, ZBL)[0]
T_bare_impulse = 2 * ZZK**2 / (M2 * v2 * P0**2)
assert abs(T_impulse / T_edge - 1) < 0.02
assert abs(T_bare_impulse / transfer(P0, E0, BARE)[0] - 1) < 0.01
print("transfer at disc edge, L = L0:")
print("  bare %.1f eV, bare impulse %.1f eV" % (rutherford(P0), T_bare_impulse))
print("  ZBL %.5f eV, ZBL impulse %.5f eV" % (T_edge, T_impulse))
print("  rough displacement energy %.0f eV" % E_DISPLACE)

# Full screened stopping against the published ZBL fit
eps = a / b
reduced = np.log(1 + 1.1383 * eps) / (
    2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
fit = N * np.pi * a**2 * Tmax * reduced / eps
assert abs(fit / (N * full) - 1) < 0.05
print("full ZBL stopping %.1f eV/nm, ZBL fit %.1f eV/nm" % (N * full, fit))

# A bare cutoff tuned at one energy, carried to others
P_tuned = b / 2 * np.sqrt(np.expm1(full / K))
print("bare cutoff tuned at 50 keV: P = %.5f nm, L = %.1f nm"
      % (P_tuned, 1 / (np.pi * N * P_tuned**2)))
ratio = {}
for E in (10e3, 50e3, 200e3):
    screened = cross_section(0, 80 * a, E, ZBL)
    ratio[E] = cross_section(0, P_tuned, E, BARE) / screened
    print("  %.0f keV: ZBL %.1f eV/nm, tuned bare/ZBL %.3f"
          % (E / 1e3, N * screened, ratio[E]))
assert abs(ratio[50e3] - 1) < 1e-5
assert ratio[10e3] < 0.7 and ratio[200e3] > 1.05

# Size of neglected effects
speed = np.sqrt(2 * E0 * sc.e / (M1 * sc.atomic_mass))
v_au = speed / (sc.alpha * sc.c)
S_el = (8 * np.pi * Z1**(7 / 6) * Z2 / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
        * v_au * hartree * a0**2)
neighbour = np.sqrt(3) / 4 * (8 / N)**(1 / 3)
far = cross_section(neighbour / 2, 80 * a, E0, ZBL) / full
channel = cross_section(0.1, 80 * a, E0, ZBL) / full
mu = M1 * M2 / (M1 + M2) * sc.atomic_mass
print("neglected effects:")
print("  ion speed %.3f Bohr velocities" % v_au)
print("  electronic stopping %.0f eV/nm" % (N * S_el))
print("  mean energy lost in one L0: bare %.2f %%, ZBL %.2f %%"
      % (100 * bare[1] * L0 / E0, 100 * zbl[1] * L0 / E0))
print("  ZBL share from p > 0.1 nm: %.3f %%" % (100 * channel))
print("  neighbour distance %.4f nm" % neighbour)
print("  ZBL share beyond half of it: %.3f %%" % (100 * far))
print("  reduced de Broglie wavelength %.2e nm" % (sc.hbar / (mu * speed) * 1e9))
print("all good")
```

Printed output:

```
P -> Si, E = 50 keV, N = 50 /nm^3
masses 30.974 and 28.085 u
Z1*Z2*k = 302.39 eV nm
closest head-on approach b = 0.01272 nm
ZBL screening length a = 0.01267 nm
Tmax = 49.88 keV, K = 6.336 eV nm^2
N*K = 316.8 eV/nm, N*K*ln10 = 729.5 eV/nm
transfer at p: Newton bare, formula, Newton ZBL, integral (eV)
  0.01 nm: 14360.8 14362.1 5568.42 5568.42
  0.05 nm: 793.8 793.9 19.84 19.84
L0 = N^(-1/3) = 0.2714 nm
L/L0, L nm, P nm, bare eV/nm, ZBL eV/nm
  0.01  0.0027  1.5314  3475.0  393.9
  0.1  0.0271  0.4843  2745.5  393.9
  1  0.2714  0.1531  2016.5  393.9
  10  2.7144  0.0484  1291.9  389.1
  100  27.1442  0.0153  607.3  307.9
bare rise, 0.1 L0 to 0.01 L0: 729.5 eV/nm
bare/ZBL at L0: 5.12
Monte Carlo, 4000000 collisions: L/L0, loss +- error (eV/nm)
  0.1  bare 2743.7 +- 11.8, ZBL 387.6 +- 7.0
  1  bare 2011.8 +- 3.7, ZBL 391.4 +- 2.3
  10  bare 1293.5 +- 1.0, ZBL 389.8 +- 0.7
  100  bare 607.1 +- 0.2, ZBL 307.7 +- 0.2
loss per decade of p (eV/nm); 2*N*K*ln10 = 1459.0
  0.01-0.1 nm: bare 1352.7, ZBL 154
  0.1-1 nm: bare 1457.8, ZBL 0.188
  1-10 nm: bare 1459.0
transfer at disc edge, L = L0:
  bare 85.9 eV, bare impulse 86.0 eV
  ZBL 0.01212 eV, ZBL impulse 0.01214 eV
  rough displacement energy 15 eV
full ZBL stopping 393.9 eV/nm, ZBL fit 397.0 eV/nm
bare cutoff tuned at 50 keV: P = 0.00999 nm, L = 63.8 nm
  10 keV: ZBL 435.4 eV/nm, tuned bare/ZBL 0.342
  50 keV: ZBL 393.9 eV/nm, tuned bare/ZBL 1.000
  200 keV: ZBL 250.1 eV/nm, tuned bare/ZBL 1.172
neglected effects:
  ion speed 0.255 Bohr velocities
  electronic stopping 196 eV/nm
  mean energy lost in one L0: bare 1.09 %, ZBL 0.21 %
  ZBL share from p > 0.1 nm: 0.048 %
  neighbour distance 0.2351 nm
  ZBL share beyond half of it: 0.018 %
  reduced de Broglie wavelength 7.73e-06 nm
all good
```
